\section*{The correlation hole in the averaged survival probability}

\paragraph{What survives.}
A model polyatomic molecule, standing in for CS$_2$ or a process gas, fluoresces from one upper level $|e\rangle$ into $N$ highly excited vibrational levels $|j\rangle$ of one symmetry class. The levels are taken to be sharp. Their energies $E_j$ lie in a window of width $W$, measured from its centre, and their mean density $\rho=N/W$ is constant across it. Let $\mu$ be the dipole component that carries the transition. Projecting $\mu|e\rangle$ onto the window and normalising gives the bright state $|\psi\rangle=\sum_j a_j|j\rangle$. The Hamiltonian $H$, the operator $\mu$ and the state $|e\rangle$ are taken to be real in a common basis, so the $a_j$ can be chosen real. The survival probability is
\begin{equation}
P(t)=\bigl|\langle\psi|e^{-iHt/\hbar}|\psi\rangle\bigr|^2
=\Bigl|\sum_{j=1}^{N}w_j\,e^{-iE_jt/\hbar}\Bigr|^2,
\qquad w_j=a_j^2,\quad \sum_j w_j=1 .
\label{eq:P}
\end{equation}
By Einstein's formula for spontaneous emission, the photon rate of a line of frequency $\nu_j$ is proportional to $\nu_j^3|\langle j|\mu|e\rangle|^2$. The weights $w_j$ are therefore the photon rates divided by $\nu_j^3$ and scaled to unit sum, and $P(t)$ is the squared modulus of the Fourier transform of this line spectrum. The probability that the excitation has flowed into the other states of the window is $1-P(t)$.

\paragraph{What is averaged.}
Angular brackets denote an average over an ensemble of spectra. We assume that the weights are independent of the energies and that their joint distribution is unchanged by relabelling the lines. Two moments then describe the weights, $m_2=\langle w_j^2\rangle$ and $m_{11}=\langle w_jw_k\rangle$ for $j\ne k$, and the levels enter through the form factor
\begin{equation}
K(t)=\frac1N\Bigl\langle\Bigl|\sum_j e^{-iE_jt/\hbar}\Bigr|^2\Bigr\rangle
=1+\frac1N\Bigl\langle\sum_{j\ne k}e^{-i(E_j-E_k)t/\hbar}\Bigr\rangle .
\label{eq:K}
\end{equation}
Separating the terms $j=k$ of \eqref{eq:P} from the rest gives
\begin{equation}
\langle P(t)\rangle=Nm_2+Nm_{11}\,[K(t)-1].
\label{eq:split}
\end{equation}
Each of the two routes below finds $m_2$, $m_{11}$ and $K$ by its own means.

\paragraph{What is claimed.}
Define the Heisenberg time $t_H=2\pi\hbar\rho$ and the scaled time $u=t/t_H\ge0$. For Porter--Thomas intensities and the level statistics of the Gaussian orthogonal ensemble (GOE),
\begin{equation}
\langle P(t)\rangle\simeq\frac{3-b_2(u)}{N},
\label{eq:result}
\end{equation}
where
\begin{equation}
b_2(u)=
\begin{cases}
1-2u+u\ln(1+2u), & 0\le u\le1,\\[4pt]
-1+u\ln\dfrac{2u+1}{2u-1}, & u\ge1 .
\end{cases}
\label{eq:b2}
\end{equation}
The sign $\simeq$ means that $N\langle P\rangle$ tends to $3-b_2(u)$ as $N\to\infty$ at fixed $u>0$. For independent (Poisson) levels $b_2$ is replaced by zero.

\section*{Route I: Fourier transform of the level correlations}

\paragraph{Where the 3 comes from.}
Porter--Thomas intensities are the squares of independent standard normal variables $\xi_j$, so that $y=\xi_j^2$ has the density $e^{-y/2}/\sqrt{2\pi y}$. The normalised weights are $w_j=\xi_j^2/S$ with $S=\sum_k\xi_k^2$. The common denominator couples them, and the identity $S^{-2}=\int_0^\infty\lambda e^{-\lambda S}\,d\lambda$ separates them again. Each line then contributes one of three Gaussian integrals:
\begin{equation}
\langle e^{-\lambda\xi^2}\rangle=(1+2\lambda)^{-1/2},\quad
\langle\xi^2e^{-\lambda\xi^2}\rangle=(1+2\lambda)^{-3/2},\quad
\langle\xi^4e^{-\lambda\xi^2}\rangle=3(1+2\lambda)^{-5/2}.
\end{equation}
The moment $m_{11}$ contains two factors of the second kind and $N-2$ of the first. The moment $m_2$ contains one of the third kind and $N-1$ of the first. The total power of $1+2\lambda$ is the same in both, so
\begin{equation}
m_{11}=\int_0^\infty\frac{\lambda\,d\lambda}{(1+2\lambda)^{N/2+2}}=\frac1{N(N+2)},
\qquad m_2=3m_{11}.
\end{equation}
The 3 is the fourth moment of a real Gaussian amplitude. Equation \eqref{eq:split} becomes
\begin{equation}
\langle P(t)\rangle=\frac{2+K(t)}{N+2}.
\label{eq:PK}
\end{equation}

\paragraph{What ``GOE statistics'' supplies.}
Measure energy in mean spacings, $x=\rho E$, so that the window is $|x|<N/2$. The phase $Et/\hbar$ becomes $2\pi ux$, which accounts for the factor $2\pi$ in $t_H$. Write the density of pairs of distinct levels at $x$ and $x'$ as $1-Y_2(x-x')$. The Dyson--Mehta theorem gives the cluster function of the GOE, in the bulk of the spectrum of a matrix whose size tends to infinity, as
\begin{equation}
Y_2(r)=s(r)^2+s'(r)J(r),\qquad
s(r)=\frac{\sin\pi r}{\pi r},\qquad
J(r)=\tfrac12\,\mathrm{sgn}\,r-\int_0^r s(r')\,dr' .
\label{eq:Y2}
\end{equation}
We assume that this pair density holds across the window, up to edge corrections whose contribution to $K$ vanishes as $N\to\infty$. The functions $s$, $s'$ and $J$ are bounded and fall off as $1/|r|$, so $Y_2$ is absolutely integrable.

\paragraph{How the initial decay separates from the hole.}
Insert the pair density in \eqref{eq:K}. Its constant part gives the squared Fourier transform of the window. In the other part, pairs with separation $r$ occupy a length $N-|r|$. Hence
\begin{equation}
K=1+Ng^2-\int_{-N}^{N}\Bigl(1-\frac{|r|}{N}\Bigr)Y_2(r)\,e^{-2\pi iur}\,dr,
\qquad g=\frac{\sin\pi Nu}{\pi Nu}.
\label{eq:Kwindow}
\end{equation}
The term $Ng^2$ depends on the envelope of the spectrum and first vanishes at $t=2\pi\hbar/W$. It is the initial decay. By dominated convergence the last integral tends to $\widehat{Y}_2(u)$, with the convention $\widehat F(k)=\int F(r)e^{-2\pi ikr}\,dr$ over the real line.

\paragraph{Where the logarithm comes from.}
Let $\chi(k)$ equal 1 for $|k|<1/2$ and 0 elsewhere. Then $\widehat s=\chi$, and the transform of $s'$ is $2\pi ik\chi$. The function $J$ jumps by 1 at the origin and vanishes at infinity. Its derivative is $J'=\delta-s$, and so
\begin{equation}
\widehat J(k)=\frac{1-\chi(k)}{2\pi ik}.
\end{equation}
All three functions are square integrable, so the convolution theorem applies to both products in \eqref{eq:Y2}. The transform of $s^2$ is the overlap of two unit intervals displaced by $u$, which is $1-u$ for $u\le1$ and zero beyond. The transform of $s'J$ is
\begin{equation}
\int\chi(u-v)\,[1-\chi(v)]\,\frac{u-v}{v}\,dv
=\int_{v_-}^{v_+}\Bigl(\frac uv-1\Bigr)dv
=u\ln\frac{v_+}{v_-}-(v_+-v_-).
\label{eq:conv}
\end{equation}
For $u\ge0$ the first factor requires $u-1/2<v<u+1/2$, and the second then requires $v>1/2$. Thus $v_+=u+1/2$, and $v_-$ is the larger of $1/2$ and $u-1/2$.

\paragraph{Why there are two branches.}
The lower limit changes form at $u=1$. For $u\le1$, \eqref{eq:conv} equals $u\ln(1+2u)-u$, and adding the overlap $1-u$ gives the first line of \eqref{eq:b2}. For $u\ge1$ the overlap is zero, $v_+-v_-=1$, and \eqref{eq:conv} is the second line. Therefore $\widehat Y_2=b_2$, and
\begin{equation}
\langle P(t)\rangle=\frac{3-b_2(u)+Ng^2+o(1)}{N+2},
\label{eq:routeI}
\end{equation}
where $o(1)$ denotes terms that vanish as $N\to\infty$.

\paragraph{What ``after the initial decay'' means.}
Since $|\sin\pi Nu|\le1$,
\begin{equation}
Ng^2\le\frac1{\pi^2Nu^2}.
\label{eq:tail}
\end{equation}
This tends to zero at fixed $u>0$, which proves \eqref{eq:result}. The bound equals $2u$, the leading term of $1-b_2$, at $u_*=(2\pi^2N)^{-1/3}$. For large $N$ there is thus an interval $u_*<u\ll1$ in which both terms are small and $N\langle P\rangle$ is close to 2. The value $2/N$ belongs to the order of limits $N\to\infty$ first, $u\to0$ second. At $t=0$ itself, $g=1$ and $b_2=1$, and the numerator $N+2$ in \eqref{eq:routeI} restores $P(0)=1$.

\paragraph{Why Poisson levels leave no hole.}
For $N$ independent levels, each uniform in the window, every one of the $N(N-1)$ terms of the pair sum in \eqref{eq:K} averages to $g^2$. Equation \eqref{eq:PK} gives
\begin{equation}
\langle P(t)\rangle=\frac{3+(N-1)g^2}{N+2}\ge\frac3{N+2}.
\end{equation}
At no time does the average fall below its long-time limit.

\section*{Route II: a generating determinant at discrete times}

\paragraph{How the window becomes a circle.}
Sample the motion at the times $t=n\tau$, with $\tau=2\pi\hbar/W$ and integer $n\ge1$. The one-step propagator $e^{-iH\tau/\hbar}$ has eigenvalues $e^{-i\theta_j}$, where $\theta_j=2\pi E_j/W$ lies between $-\pi$ and $\pi$. Since $t_H=N\tau$, the scaled time is $u=n/N$. We take $N$ even and give the phases the joint density of Dyson's circular orthogonal ensemble,
\begin{equation}
\mathcal P(\theta_1,\dots,\theta_N)\propto\prod_{j<k}\bigl|e^{i\theta_j}-e^{i\theta_k}\bigr| .
\label{eq:COE}
\end{equation}
Each pair repels linearly at short distance. A common rotation of the phases leaves \eqref{eq:COE} unchanged, so the mean density is constant, as required.

\paragraph{The 3 from symmetry.}
Assume that the real unit vector $(a_1,\dots,a_N)$ has no preferred direction. A rotation in the first coordinate plane shows that $(a_1+a_2)/\sqrt2$ has the same distribution as $a_1$, and reflections remove the moments that are odd in either component. Comparing fourth moments, and averaging the square of $\sum_jw_j=1$, gives
\begin{equation}
m_2=\tfrac14\,(2m_2+6m_{11}),\qquad Nm_2+N(N-1)m_{11}=1 .
\end{equation}
The first relation is $m_2=3m_{11}$, and the second then gives $m_{11}=1/[N(N+2)]$. With $K_n=K(n\tau)$, equation \eqref{eq:split} reads
\begin{equation}
\langle P(n\tau)\rangle=\frac{2+K_n}{N+2}.
\label{eq:PKn}
\end{equation}
One component of such a vector has a density proportional to $(1-a^2)^{(N-3)/2}$. For $y=Na^2$ this tends to the Porter--Thomas law as $N\to\infty$.

\paragraph{How to isolate the pair sum.}
Introduce two parameters $\alpha$, $\beta$ and the average of a product,
\begin{equation}
G=\Bigl\langle\prod_{j=1}^Nf(\theta_j)\Bigr\rangle,\qquad
f(\theta)=1+\alpha e^{in\theta}+\beta e^{-in\theta}.
\end{equation}
A term in $\alpha\beta$ takes $\alpha$ from one factor and $\beta$ from a different one. By \eqref{eq:K}, the coefficient of $\alpha\beta$ in $G$ is therefore $N(K_n-1)$. The terms linear in $\alpha$ or $\beta$ vanish by rotational invariance, so $\ln G$ has the same coefficient of $\alpha\beta$.

\paragraph{How the absolute values disappear.}
The integrand is symmetric, so we may order the phases, $\theta_1<\dots<\theta_N$. For $j<k$ each factor of \eqref{eq:COE} is then
\begin{equation}
2\sin\frac{\theta_k-\theta_j}{2}
=-i\,e^{-i(\theta_j+\theta_k)/2}\bigl(e^{i\theta_k}-e^{i\theta_j}\bigr).
\end{equation}
By Vandermonde's formula the product is a constant times $\det[e^{ip\theta_j}]$, where $p$ runs in unit steps through the set $\Lambda=\{-(N-1)/2,\dots,(N-1)/2\}$. Because $N$ is even, every $p$ is half an odd integer. The factors $f(\theta_j)$ can be absorbed in the determinant by setting $\phi_p(\theta)=f(\theta)e^{ip\theta}$. De Bruijn's theorem, valid for even $N$ and integrable $\phi_p$, states that the integral of $\det[\phi_p(\theta_j)]$ over the ordered region is the Pfaffian of the antisymmetric matrix
\begin{equation}
A_{pq}[f]=\int_{-\pi}^{\pi}\!\int_{-\pi}^{\pi}\mathrm{sgn}(\theta'-\theta)\,\phi_p(\theta)\,\phi_q(\theta')\,d\theta\,d\theta' .
\end{equation}
The square of a Pfaffian is the determinant, and the normalising constant is the same integral with $f=1$. Hence $G^2=\det A[f]/\det A[1]$.

\paragraph{Why the matrix is simple.}
For half-odd $p$ we have $\cos p\pi=0$, so the end-point terms of the inner integral cancel:
\begin{equation}
\int_{-\pi}^{\pi}\mathrm{sgn}(\theta'-\theta)\,e^{ip\theta}\,d\theta=\frac{2e^{ip\theta'}}{ip},
\qquad
A_{pq}[1]=\frac{4\pi}{ip}\,\delta_{p+q,0}.
\end{equation}
Multiplication by $f$ shifts the exponents by integers and keeps them half-odd, so the same formula evaluates every term of $A[f]$. Denote the Fourier coefficients of $f$ by $f_0=1$, $f_n=\alpha$, $f_{-n}=\beta$, the others being zero. Replace $q$ by $-q$ in both matrices and divide row $p$ by $4\pi/(ip)$. This turns $A[1]$ into the unit matrix and gives
\begin{equation}
G^2=\det M,\qquad M_{pq}=p\sum_{l}\frac{f_{l-p}\,f_{q-l}}{l},\qquad p,q\in\Lambda,
\end{equation}
where $l$ runs over all half-odd numbers, inside or outside $\Lambda$.

\paragraph{Which entries matter.}
Expand $M=1+\alpha M_++\beta M_-+\alpha\beta M_0+\cdots$. The omitted terms carry $\alpha^2$ or $\beta^2$ and cannot contribute to the coefficient of $\alpha\beta$. The entries that remain are
\begin{equation}
(M_+)_{p,p+n}=\frac{2p+n}{p+n},\quad
(M_-)_{p+n,p}=\frac{2p+n}{p},\quad
(M_0)_{pp}=\frac p{p+n}+\frac p{p-n}.
\end{equation}
Expanding $\ln G=\frac12\mathrm{Tr}\ln M$ to second order gives
\begin{equation}
N(K_n-1)=\tfrac12\mathrm{Tr}\,M_0-\tfrac12\mathrm{Tr}\,(M_+M_-).
\label{eq:traces}
\end{equation}
The set $\Lambda$ is symmetric under $p\to-p$, so the first trace is
\begin{equation}
\tfrac12\mathrm{Tr}\,M_0=N-n\sum_{p\in\Lambda}\frac1{p+n}.
\label{eq:tr0}
\end{equation}
The second trace runs over those $p$ for which $p$ and $p+n$ both lie in $\Lambda$. For $n\ge N$ there are none, and this is the origin of the two branches on the present route.

\paragraph{The cancellation before the Heisenberg time.}
For $n\le N$ the second trace has $N-n$ terms, marked by a prime. Using $(2p+n)^2=4p(p+n)+n^2$, we find
\begin{equation}
\tfrac12\mathrm{Tr}\,(M_+M_-)
=\frac12{\sum_p}'\Bigl[4+\frac np-\frac n{p+n}\Bigr]
=2(N-n)+n{\sum_p}'\frac1p ,
\label{eq:tr1}
\end{equation}
because $p\to-p-n$ maps the primed range onto itself. Let $T$ be the sum of $1/p$ over the $n$ largest members of $\Lambda$. The sum of $1/p$ over all of $\Lambda$ is zero, so the last primed sum is $-T$. In \eqref{eq:tr0}, shifting $\Lambda$ by $n$ removes its $n$ smallest members, whose reciprocals add to $-T$, and appends $n$ new ones above its top. That sum is therefore $T+Q$, with
\begin{equation}
Q=\sum_{m=1}^{n}\frac1{m+(N-1)/2}.
\end{equation}
In \eqref{eq:traces} $T$ cancels, leaving $N(K_n-1)=2n-N-nQ$. Together with the case $n\ge N$,
\begin{equation}
K_n=
\begin{cases}
2u-uQ, & 1\le n\le N,\\[4pt]
2-u\displaystyle\sum_{p\in\Lambda}\frac1{p+n}, & n\ge N .
\end{cases}
\label{eq:Kn}
\end{equation}

\paragraph{How the sums become logarithms.}
Both sums are midpoint rules with unit step for $\int dx/x$. The first covers the interval from $N/2$ to $N/2+n$, where the integral is $\ln(1+2u)$. The second covers the interval from $n-N/2$ to $n+N/2$, where it is $\ln[(2u+1)/(2u-1)]$. Replacing the sums by these integrals turns $K_n$ into $1-b_2(u)$.

Since $1/x$ is convex, each midpoint value falls short of the integral over its cell, by at most $1/(12x_0^3)$, where $x_0$ is the lower end of the whole interval. The resulting error in $K_n$ is at most $2u^2/(3N^2)$ on the first branch and $u/[12N^2(u-1/2)^3]$ on the second. Both bounds are largest at $u=1$, and so
\begin{equation}
\langle P(n\tau)\rangle=\frac{3-b_2(n/N)+\delta_n}{N+2},
\qquad 0\le\delta_n\le\frac2{3N^2}.
\label{eq:routeII}
\end{equation}
Letting $N\to\infty$ with $n/N\to u$ gives \eqref{eq:result} a second time.

\paragraph{Where the initial decay went.}
The sampling times $n\tau$ are the zeros of $g$, so no envelope term appears in \eqref{eq:routeII}. At the first of them \eqref{eq:Kn} gives $K_1=2/(N+1)$, and hence
\begin{equation}
\langle P(\tau)\rangle=\frac2{N+1}.
\end{equation}
For Poisson levels the phases are independent and uniform. Then $G=\langle f\rangle^N=1$ and $K_n=1$, so that $\langle P(n\tau)\rangle=3/(N+2)$ at every sampling time, with no hole.

\section*{Reading the result}

\paragraph{Why the recovery is monotonic.}
For $u\le1$ the slope is $b_2'=-2+\ln(1+2u)+2u/(1+2u)$. It increases with $u$ and is still negative at $u=1$, where it equals $\ln3-4/3$. Both branches take the value $\ln3-1$ there. For $u\ge1$, expanding the logarithm gives
\begin{equation}
b_2(u)=\sum_{k=1}^\infty\frac1{(2k+1)(2u)^{2k}},
\end{equation}
in which every term decreases. Thus $b_2$ falls steadily from 1 to 0, and \eqref{eq:result} rises from $2/N$ to $3/N$. Half the depth is recovered at $u=0.337$. At $t_H$ a fraction 0.0986 of the depth remains, and it decays as $1/(12u^2)$ for large $u$.

\paragraph{What depth and area measure.}
The depth is set by $b_2(0)=\int Y_2\,dr=1$: each level displaces, on average, one whole level from its surroundings. Fourier inversion gives $\int_0^\infty b_2\,du=Y_2(0)/2=1/2$, where $Y_2(0)=1$ expresses the vanishing of the pair density at zero separation. The area between the plateau and the curve \eqref{eq:result} is therefore $t_H/(2N)$.

\paragraph{The scales in a model spectrum.}
Assume $N=100$ lines with an assumed density of $\tilde\rho=2$ levels per cm$^{-1}$, so that the window spans 50~cm$^{-1}$. With $h=2\pi\hbar$ and $c$ the speed of light, $\rho=\tilde\rho/(hc)$ and $t_H=\tilde\rho/c$. For this model $\tau=0.667$~ps and $t_H=66.7$~ps. The time $u_*t_H$ is 5.32~ps, and half recovery takes 22.5~ps. The table compares the limiting form \eqref{eq:b2} with the finite sums of \eqref{eq:Kn}, inserted in \eqref{eq:PKn}.

\begin{center}
\begin{tabular}{rrccc}
\hline
$n$ & $t$/ps & $3-b_2(u)$ & $(N+2)\langle P\rangle$ & $N\langle P\rangle$\\
\hline
1 & 0.667 & 2.0198 & 2.0198 & 1.9802\\
10 & 6.67 & 2.1818 & 2.1818 & 2.1390\\
50 & 33.4 & 2.6534 & 2.6534 & 2.6014\\
100 & 66.7 & 2.9014 & 2.9014 & 2.8445\\
200 & 133 & 2.9783 & 2.9784 & 2.9200\\
\hline
\end{tabular}
\end{center}

The third and fourth columns agree within the bound on $\delta_n$. The last column lies 1.96 percent below the fourth, which is the effect of writing $N$ for $N+2$.

\section*{What each route assumes}

\paragraph{Premises of both.}
The lines are sharp, belong to one symmetry class and have a constant mean density, so that one value of $t_H$ serves the whole window. The amplitudes are real. The weights are independent of the energies and statistically alike, so the mean intensity is flat. The result concerns the ensemble average of $P(t)$.

\paragraph{Premises of Route I.}
The intensities before normalisation are independent Porter--Thomas variables. The levels enter through their pair density, which is taken from the Dyson--Mehta theorem, and no higher correlation is used. The limit of large $N$ is needed to apply that pair density across the window and to drop the factor $1-|r|/N$ in \eqref{eq:Kwindow}. Time is continuous, so this route also yields the initial decay and the bound \eqref{eq:tail} on its tail.

\paragraph{Premises of Route II.}
The bright state is isotropic on the real unit sphere. The full joint density \eqref{eq:COE} is assumed, which joins the two ends of the window, and $N$ is even. Time is restricted to multiples of $\tau$. No cluster function is used, and \eqref{eq:Kn} and \eqref{eq:routeII} hold at finite $N$. That the circular ensemble has the same limiting form factor as the GOE follows from comparing the two routes.

\paragraph{Which premise gives which number.}
A vector of independent standard normal components is isotropic, so the two premises on the intensities describe the same distribution of weights. For any other ratio $\kappa=m_2/m_{11}$, normalisation gives $m_{11}=1/[N(N+\kappa-1)]$, and \eqref{eq:split} becomes
\begin{equation}
\langle P(t)\rangle=\frac{\kappa-1+K(t)}{N+\kappa-1}.
\end{equation}
At fixed $\kappa$ and large $N$, the intensities thus set the plateau $\kappa/N$, and the level correlations set the depth $1/N$ and the shape $b_2$. Equal intensities, $\kappa=1$, give a rise from 0 to $1/N$. Porter--Thomas intensities, $\kappa=3$, give the rise from $2/N$ to $3/N$, a hole whose depth is one third of the plateau.